\section*{Comment on the claim that the overlayer attenuation length equals the inelastic mean free path}

\section{What the dimensions allow}

Photoelectrons from a substrate cross a film of thickness $t$ and leave at an angle $\alpha$ from the surface normal, with $\mu=\cos\alpha$. The signal $I(t,\mu)$ is linear in the source strength, so $I(t,\mu)/I(0,\mu)$ depends only on $\mu$, on the shape of the elastic angular distribution, and on ratios of three lengths: $t$, the inelastic mean free path $\lambda$, and one elastic length, taken as the transport mean free path $\lambda_{\rm tr}$ defined in Section 5. The practical effective attenuation length therefore has the form
\begin{equation}
L(t,\alpha)\equiv\frac{t}{\mu\,\ln[I(0,\mu)/I(t,\mu)]}=\lambda\,F\!\left(\frac{t}{\lambda},\mu,\omega;\text{shape}\right),\qquad \omega=\frac{\lambda}{\lambda+\lambda_{\rm tr}},
\end{equation}
where $\omega$ is the single-scattering albedo of the transport approximation (Section 5); for other shapes it is only a measure of the relative strength of elastic scattering. Dimensions alone give no reason for $F=1$, and no reason for $F$ to depend on $\omega$ alone.

\section{The argument under review}

The argument runs: elastic collisions cost no energy, so they remove nothing from the peak; an electron survives a path $s$ with probability $e^{-s/\lambda}$; crossing the film takes a path $t/\mu$; hence $I(t)=I(0)e^{-t/\lambda\mu}$ and $L=\lambda$. The first two statements are right if the very small recoil loss is neglected. The third is wrong, because the detector fixes only the direction of the last flight. A deflected electron spends in the film any path $s\ge t$. At normal exit this is never shorter than the straight path. At grazing exit it can be far shorter than $t/\mu$, since the electron may rise steeply and turn near the surface. A natural repair, that elastic scattering lengthens paths and so always gives $L<\lambda$, is thus also false as a general statement. What holds is: $L<\lambda$ for $t\to0$ at every angle; $\mu L\to L_\infty<\lambda$ for $t\to\infty$, provided the slowest mode is excited (Section 4); $L>\lambda$ at sufficiently grazing exit for any fixed $t>0$.

\section{Transport equation and reciprocity}

The solid is a flat amorphous half-space, $z\ge0$ being depth. Film and substrate share $\lambda$ and the elastic cross section, with elastic mean free path $\lambda_{\rm el}$. Emission is isotropic, at rate $q$ per volume and solid angle for $z>t$. One inelastic event removes the electron from the peak. Diffraction, refraction, surface losses and X-ray attenuation are neglected. Let $\eta$ be the direction cosine along $+z$, so the detected direction is $\eta=-\mu$. The angular flux obeys
\begin{equation}
\eta\,\partial_z\psi+\hat\Sigma\psi=q\,\Theta(z-t),\qquad
\hat\Sigma\psi=\Big(\frac1\lambda+\frac1{\lambda_{\rm el}}\Big)\psi-\frac1{\lambda_{\rm el}}\int_{-1}^{1}P(\eta,\eta')\psi(\eta')\,d\eta',
\end{equation}
with $\psi(0,\eta>0)=0$ and $I(t,\mu)=\psi(0,-\mu)$. The azimuthally averaged phase function satisfies $P\ge0$, $\int P\,d\eta'=1$, $P(\eta,\eta')=P(\eta',\eta)=P(-\eta,-\eta')$, because the cross section depends only on the scattering angle $\theta$. Without elastic scattering, integration along the ray gives $I=\int_t^\infty q\,e^{-z/\lambda\mu}\,dz/\mu=q\lambda e^{-t/\lambda\mu}$ and $L=\lambda$, the only case the argument covers.

Let $\chi(z,\eta)$ solve the source-free equation for one electron injected along the reversed direction: $\chi(0,\eta>0)=\delta(\eta-\mu)/\mu$, which carries unit current. The function $\chi^\dagger(z,\eta)=\chi(z,-\eta)$ obeys $-\eta\,\partial_z\chi^\dagger+\hat\Sigma\chi^\dagger=0$. Multiply the equation for $\psi$ by $\chi^\dagger$, subtract $\psi$ times the equation for $\chi^\dagger$, and integrate over $\eta$. The $\hat\Sigma$ terms cancel because $P$ is symmetric, leaving
\begin{equation}
\partial_z\int\eta\,\psi\chi^\dagger\,d\eta=q\,\Theta(z-t)\,\phi(z),\qquad \phi(z)=\int\chi\,d\eta .
\label{wronski}
\end{equation}
Integrate over $z$. At infinity $\chi$ vanishes and $\psi$ is bounded. At $z=0$ the range $\eta>0$ drops out because $\psi=0$, and for $\eta<0$ the delta function gives $-(-\mu)\psi(0,-\mu)/\mu=I$. Since $\phi\,dz/\lambda$ is the probability that the injected electron has its first inelastic event in $dz$,
\begin{equation}
I(t,\mu)=q\int_t^\infty\phi\,dz=q\lambda\,p(t,\mu),
\label{recip}
\end{equation}
with $p(t,\mu)$ the probability that this event occurs deeper than $t$.

\section{Results for any phase function}

\paragraph{Thin film.} For small $t$, $\ln[I(0)/I(t)]\simeq-tI'(0)/I(0)$, and \eqref{recip} gives $-I'(0)=q\phi(0)$, so
\begin{equation}
L(0,\alpha)=\frac{\lambda\,p(0,\mu)}{\mu\,\phi(0)}<\lambda .
\label{thin}
\end{equation}
The numerator has $p(0,\mu)<1$ because some electrons are scattered back out. The denominator has $\mu\phi(0)\ge1$ because the beam alone contributes $1/\mu$ to $\phi(0)$ and the escaping electrons add to it.

\paragraph{Grazing exit.} As $\mu\to0$ at fixed $t>0$, the first collision happens at the surface. It is elastic with a fixed probability, after which the electron has a finite chance of passing depth $t$. So $p(t,\mu)$ tends to a positive limit, the logarithm in the definition of $L$ stays finite, and $L$ grows as $1/\mu$.

\paragraph{Thick film.} Source-free modes $\chi=g(\eta)e^{-z/\ell}$ satisfy $\eta g=\ell\,\hat\Sigma g$. Multiplying by $g$ and integrating,
\begin{equation}
\ell=\frac{\langle g,\eta g\rangle}{\langle g,\hat\Sigma g\rangle},
\label{rayleigh}
\end{equation}
and the longest decay length $L_\infty$ is the maximum of this Rayleigh quotient. With $p_l=\sqrt{(2l+1)/2}\,P_l$, the addition theorem gives $P=\sum_l f_l\,p_l(\eta)p_l(\eta')$, $f_l=\langle P_l(\cos\theta)\rangle$, so $\hat\Sigma p_l=\Sigma_lp_l$ with
\begin{equation}
\Sigma_l=\frac1\lambda+\frac{1-f_l}{\lambda_{\rm el}}\ge\frac1\lambda ,
\end{equation}
since $|P_l|\le1$. The numerator of \eqref{rayleigh} is less than $\langle g,g\rangle$ because $|\eta|<1$ except at the end points, and the denominator is at least $\langle g,g\rangle/\lambda$. Hence $L_\infty<\lambda$. To compute it, write $g=\sum c_lp_l$. The recurrence $(2l+1)\eta P_l=(l+1)P_{l+1}+lP_{l-1}$ becomes $\eta p_l=b_{l+1}p_{l+1}+b_lp_{l-1}$ with $b_l=l/\sqrt{(2l-1)(2l+1)}$, so $b_{l+1}c_{l+1}+b_lc_{l-1}=\ell\,\Sigma_lc_l$. In the variables $\sqrt{\Sigma_l}\,c_l$ this is a symmetric tridiagonal eigenproblem with zero diagonal and off-diagonal elements $b_{l+1}/\sqrt{\Sigma_l\Sigma_{l+1}}$; $L_\infty$ is its largest eigenvalue.

This mode must also be excited. Let $g$ be the slowest mode and $C$ its amplitude in $\chi$. The function $h=g(\eta)e^{z/L_\infty}-g(-\eta)e^{-z/L_\infty}$ obeys the same equation as $\chi^\dagger$, so by the subtraction leading to \eqref{wronski}, $W=\int\eta\chi h\,d\eta$ is independent of $z$. At large $z$ the second term of $h$ has died out; a faster mode would contribute a $z$-dependent exponential and so must contribute zero; thus $W=C\langle g,\eta g\rangle$. At $z=0$,
\begin{equation}
W=g(\mu)-g(-\mu)+\int_{-1}^{0}|\eta|\,\chi(0,\eta)\,[g(|\eta|)-g(-|\eta|)]\,d\eta ,
\end{equation}
which is positive for every $\mu$ if $g$ is larger forward than backward. That is explicit for isotropic scattering (Section 5); for the forward-peaked model of Section 6 the logarithmic slope of $I(t)$ at large $t$ was confirmed numerically to equal $1/L_\infty$ at all four angles used. Then $\ln[I(0)/I(t)]=t/L_\infty+\text{const}$ and
\begin{equation}
L\to L_\infty/\mu,\qquad \cos\alpha_c\to L_\infty/\lambda ,
\end{equation}
where $\alpha_c$ is the angle at which $L=\lambda$. Because of the constant, the approach is slow, with corrections of order $1/t$ once the faster modes have died out.

\section{Where the albedo alone decides}

The transport approximation (TA) replaces the phase function by a forward delta function of weight $f_1$, which does nothing, plus an isotropic part of weight $1-f_1$. Then $\Sigma_0$ and $\Sigma_1$ are exact and $\Sigma_l=1/\lambda+1/\lambda_{\rm tr}$ for all $l\ge1$, with $\lambda_{\rm tr}=\lambda_{\rm el}/(1-f_1)$. Collisions occur with mean free path $\lambda_t=\lambda\lambda_{\rm tr}/(\lambda+\lambda_{\rm tr})=\lambda(1-\omega)$ and are elastic with probability $\lambda_t/\lambda_{\rm tr}=\omega$. The shape has left the problem, so $F=F(t/\lambda,\mu,\omega)$.

Put $\tau=z/\lambda_t$, $p=1/\mu$ (a subscript or exponent $p$ always means this), and $J_p=\mu\phi$. Scattering supplies $(\omega/2)\phi(\tau')\,d\tau'$ per unit $\eta$, which arrives at $\tau$ as flux $e^{-|\tau-\tau'|/|\eta|}/|\eta|$. With $E_1(x)=\int_0^1e^{-x/\eta}\,d\eta/\eta$,
\begin{equation}
J_p=e^{-p\tau}+KJ_p,\qquad (Kf)(\tau)=\frac\omega2\int_0^\infty E_1(|\tau-\tau'|)f(\tau')\,d\tau' .
\label{int}
\end{equation}
Since $\int_0^\infty E_1\,dx=\int_0^1d\eta=1$, the kernel integrates to at most $\omega<1$ and $1-K$ is invertible; $K$ is symmetric. At $\tau=0$, with $\kappa(\tau)=(\omega/2)E_1(\tau)$, \eqref{int} reads $J_p(0)=1+\langle\kappa,J_p\rangle$.

Write $KJ_p=(\omega/2)\int_{-\infty}^{\tau}E_1(|x|)J_p(\tau-x)\,dx$. Differentiation gives a term from the upper limit and one from the integrand: $(KJ_p)'=J_p(0)\kappa+KJ_p'$. So $(1-K)J_p'=-pe^{-p\tau}+J_p(0)\kappa$. Adding $p$ times \eqref{int} cancels the exponential:
\begin{equation}
J_p'+pJ_p=J_p(0)\,\Phi,\qquad \Phi=(1-K)^{-1}\kappa .
\label{diff}
\end{equation}
Symmetry gives $\langle e^{-s\tau},\Phi\rangle=\langle(1-K)^{-1}e^{-s\tau},\kappa\rangle=\langle J_s,\kappa\rangle=J_s(0)-1$. Multiply \eqref{diff} by $e^{-s\tau}$ and integrate, the first term by parts:
\begin{align}
-J_p(0)+(s+p)\int_0^\infty e^{-s\tau}J_p\,d\tau&=J_p(0)\,[J_s(0)-1],\\
\int_0^\infty e^{-s\tau}J_p\,d\tau&=\frac{J_p(0)J_s(0)}{p+s}.
\label{laplace}
\end{align}
The value $J_0(0)$ follows from \eqref{diff} with $p=0$: integrating, $J_0(\infty)-J_0(0)=J_0(0)[J_0(0)-1]$, so $J_0(\infty)=J_0(0)^2$. Far from the surface \eqref{int} becomes $J_0=1+\omega J_0$, hence $J_0(0)=(1-\omega)^{-1/2}$. Setting $s=0$ in \eqref{laplace} and writing $H(\mu)=J_{1/\mu}(0)$,
\begin{equation}
I(0,\mu)=q\lambda_t\,p\int_0^\infty J_p\,d\tau=\frac{q\lambda(1-\omega)H(\mu)}{\sqrt{1-\omega}}=q\lambda H(\mu)\sqrt{1-\omega}.
\end{equation}
In \eqref{thin} the denominator is $\mu\phi(0)=H(\mu)$, which cancels:
\begin{equation}
L(0,\alpha)=\lambda\sqrt{1-\omega}\quad\text{at every angle.}
\end{equation}
$H$ is the Chandrasekhar function. Inserting the definition of $E_1$ and \eqref{laplace} with $s=1/\mu'$ into $J_p(0)=1+\langle\kappa,J_p\rangle$, and using $1/[\mu'(1/\mu+1/\mu')]=\mu/(\mu+\mu')$, then dividing by $H(\mu)$,
\begin{equation}
\frac1{H(\mu)}=1-\frac{\omega\mu}{2}\int_0^1\frac{H(\mu')\,d\mu'}{\mu+\mu'} .
\end{equation}

For the thick limit set $L_\infty=\nu_0\lambda_t$. The mode equation is $(1-\eta/\nu_0)g=(\omega/2)\int g\,d\eta'$, so $g\propto1/(1-\eta/\nu_0)$, larger forward than backward. Integrating over $\eta$ with $\int_{-1}^1d\eta/(1-\eta/\nu_0)=2\nu_0\operatorname{artanh}(1/\nu_0)$ gives the Case condition
\begin{equation}
\omega\nu_0\operatorname{artanh}(1/\nu_0)=1,\qquad L_\infty=\nu_0(1-\omega)\lambda .
\end{equation}
For $\omega\to0$ the inverse hyperbolic tangent must diverge, $\nu_0\to1$, and the two factors become $1-\omega/2$ (thin) and $1-\omega$ (thick, normal exit). For $\omega\to1$, $\operatorname{artanh}y\simeq y+y^3/3$ gives $\nu_0^{-2}\simeq3(1-\omega)$, and with $1-\omega\simeq\lambda_{\rm tr}/\lambda$ one finds $L_\infty\simeq\sqrt{\lambda\lambda_{\rm tr}/3}$, the diffusion length. Even in the TA no single factor serves all thicknesses.

\section{Monte Carlo for a gold-like medium}

The chosen inputs, roughly typical of Au 4f electrons excited by Al K$\alpha$ radiation, are $Z=79$, $E=1400$ eV, $\lambda=1.6$ nm, $\lambda_{\rm tr}=2.7$ nm, density $19300$ kg\,m$^{-3}$ and molar mass $0.19697$ kg\,mol$^{-1}$, so $n=5.9008\times10^{28}$ m$^{-3}$. Then $\omega=1.6/(1.6+2.7)=0.37209$, $\lambda_t=1.6(1-0.37209)=1.0047$ nm and $\sigma_{\rm tr}=1/(n\lambda_{\rm tr})=6.277\times10^{-21}$ m$^2$.

To see what the TA loses, a forward-peaked shape is needed. For a screened Coulomb potential of range $a$ the Born cross section is proportional to $(Q^2+a^{-2})^{-2}$, with momentum transfer $\hbar Q$, $Q^2=4k^2u$, $u=(1-\cos\theta)/2$ and $k=\sqrt{2m_eE}/\hbar$. Normalized on $0\le u\le1$ this is the Wentzel form (W)
\begin{equation}
w(u)=\frac{A(1+A)}{(u+A)^2},\qquad A=\frac1{(2ka)^2}.
\end{equation}
From $\int_0^1u(u+A)^{-2}du=\ln(1+1/A)-1/(1+A)$ and $1-\cos\theta=2u$,
\begin{equation}
1-f_1=2A\,[(1+A)\ln(1+1/A)-1].
\end{equation}
The cumulative distribution is $\xi=(1+A)u/(u+A)$, so $u=A\xi/(1+A-\xi)$ for uniform $\xi$. With the Thomas--Fermi length $a=(9\pi^2/128)^{1/3}a_0Z^{-1/3}=1.0919\times10^{-11}$ m and $k=1.9169\times10^{11}$ m$^{-1}$, $A=(2\times1.9169\times1.0919)^{-2}=0.05707$, $1-f_1=0.23804$, $f_2=0.54678$, $\lambda_{\rm el}=0.23804\times2.7=0.6427$ nm and $\sigma_{\rm el}=2.637\times10^{-20}$ m$^2$. The Born approximation needs $Ze^2/(4\pi\varepsilon_0\hbar v)\ll1$; here it is $7.79$. The W shape is therefore only a model of forward peaking, and its strength is set by the chosen $\lambda_{\rm tr}$.

Following \eqref{recip}, $10^6$ electrons per angle were injected along the reversed direction, with exponential flights, an inelastic end with probability $\lambda_{\rm el}/(\lambda+\lambda_{\rm el})$ per collision ($1-\omega$ in the TA), and $\eta\to\eta\cos\theta+\sqrt{1-\eta^2}\sin\theta\cos\varphi$ with uniform $\varphi$ otherwise. Of the $n_0$ electrons ending inside the solid, $n_t$ end below $t$. The ratio $r=n_t/n_0$ is binomial, $\sigma_r^2=r(1-r)/n_0$, and differentiating $L=t/[\mu\ln(1/r)]$ gives $\sigma_L=L\sigma_r/[r\ln(1/r)]$. With elastic scattering off, $60^\circ$ and $t=1.6$ nm gave $L=1.5959\pm0.0020$ nm. As an independent check the forward equation was solved by discrete ordinates on a double Gauss grid ($S_N$), which yields $I(t)$ as a sum of exponentials.

\begin{center}
\begin{tabular}{ccccccc}
 & $\alpha$ & $t\to0$ & 1.6 nm & 3.2 nm & 4.8 nm & MC, 3.2 nm\\
TA & $0^\circ$ & 0.792 & 0.714 & 0.696 & 0.686 & 0.697(1)\\
TA & $45^\circ$ & 0.792 & 0.742 & 0.741 & 0.748 & 0.742(1)\\
TA & $60^\circ$ & 0.792 & 0.798 & 0.859 & 0.920 & 0.861(2)\\
TA & $80^\circ$ & 0.792 & 1.599 & 2.126 & 2.422 & 2.121(6)\\
W & $0^\circ$ & 0.872 & 0.675 & 0.624 & 0.601 & 0.624(1)\\
W & $45^\circ$ & 0.816 & 0.710 & 0.730 & 0.744 & 0.730(1)\\
W & $60^\circ$ & 0.761 & 0.828 & 0.927 & 0.977 & 0.929(2)\\
W & $80^\circ$ & 0.640 & 1.899 & 2.346 & 2.566 & 2.345(6)
\end{tabular}
\end{center}

The entries are $L/\lambda$ from $S_N$, with the Monte Carlo value last; at all three thicknesses the two methods differ by less than three standard errors. The TA thin limit is $\sqrt{1-0.37209}=0.79241$ at all angles, $L=1.2678$ nm. At normal exit iteration gives $H=1.16662$, and $1.16662\times0.79241=0.9244$ equals the computed $I(0)/q\lambda$. The Case root is $\nu_0=1.009806$, so $L_\infty=1.009806\times1.0047=1.0145$ nm $=0.6341\lambda$. The tridiagonal matrix gives $L_\infty=0.8838$ nm $=0.5524\lambda$ for W. The crossover angles for $t=1.6$, $3.2$, $4.8$ nm and $t\to\infty$ are $72.0^\circ$, $66.4^\circ$, $63.2^\circ$, $50.6^\circ$ (TA) and $68.0^\circ$, $63.0^\circ$, $60.9^\circ$, $56.5^\circ$ (W). That $L<\lambda$ at normal exit for intermediate $t$ rests on these numbers; it was proved above only in the two limits.

\paragraph{Cost of the error.} Using $\lambda$ one infers $t_{\rm app}=\lambda\mu\ln(1/r)=t\lambda/L$. For a $3.2$ nm film in model W at $0^\circ$, $r=38793/956914=0.04054$ against the straight-line value $0.1353$; $\ln(1/r)=3.2055$, $L=3.2/3.2055=0.998$ nm, and $t_{\rm app}=1.6\times3.2055=5.129$ nm, $60\%$ too large. At $80^\circ$, $r=5558/755823=0.00735$ against $9.954\times10^{-6}$; $\ln(1/r)=4.9126$, $L=3.2/(0.1736\times4.9126)=3.75$ nm, and $t_{\rm app}=1.6\times0.1736\times4.9126=1.365$ nm, $57\%$ too small. A uniform film would be misread as one whose thickness depends on the viewing angle.

\section{The albedo is not the whole story}

One might expect forward peaking to bring $L$ closer to $\lambda$ than the TA does. At normal exit that holds for $t\to0$ ($0.872$ against $0.792$), because fewer reversed trajectories are backscattered: $I(0)/q\lambda=0.9568$ against $0.9244$. For the three tabulated film thicknesses at normal exit it is reversed. At these thicknesses this rests on the table alone (at $60^\circ$ and $80^\circ$ W lies above the TA), but for the thick limit the ordering follows from \eqref{rayleigh}. At equal $\omega$ the models share $\Sigma_0$ and $\Sigma_1$, but the TA sets $f_l=f_1$ for $l\ge2$, whereas W has $f_2=0.54678$, below $f_1=1-0.23804$. The higher moments also lie below $f_1$: with $x=1+2A$, differentiating $1/(x-c)=\sum(2l+1)Q_l(x)P_l(c)$ shows $f_l\propto-Q_l'(x)$, and $Q'_{l+1}-Q'_{l-1}=(2l+1)Q_l>0$ gives $f_{l+1}<f_{l-1}$. A larger denominator lowers the maximum, so $L_\infty$ is shorter for W. The mean cosine relaxes equally fast in both models, but W damps the $l\ge2$ harmonics of a forward-peaked distribution faster. In the TA $\nu_0>1$ makes $\lambda_t$ a lower bound on $L_\infty$; it is not a bound for a general shape, since here W gives $0.8838$ nm $<1.0047$ nm.

Varying $\lambda_{\rm tr}$ at fixed $\lambda$ and $A$ gives $L/\lambda$ at normal exit:
\begin{center}
\begin{tabular}{ccccc}
$\omega$ & TA thin & TA thick & TA, 3.2 nm & W, 3.2 nm\\
0.1 & 0.9487 & 0.9000 & 0.9216 & 0.8992\\
0.2 & 0.8944 & 0.8001 & 0.8408 & 0.7952\\
0.3 & 0.8367 & 0.7018 & 0.7574 & 0.6933\\
0.4 & 0.7746 & 0.6088 & 0.6713 & 0.5977\\
0.5 & 0.7071 & 0.5222 & 0.5822 & 0.5104
\end{tabular}
\end{center}
For W the quantity $(1-L/\lambda)/\omega$ lies between $0.979$ and $1.024$ at the five tabulated values of $\omega$, so a linear rule $L=\lambda(1-c\,\omega)$ with $c\approx1$ approximately describes this case: normal exit, $t=3.2$ nm, $0.1\le\omega\le0.5$. A coefficient near unity also fits the thick limit of the TA at normal exit, but not its thin limit; for W other angles and thicknesses were not scanned in $\omega$, and W is only a model shape. Such a rule cannot be carried to angles near or beyond $\alpha_c$, where the correction changes sign. Films and substrates that scatter differently, anisotropic photoemission, and diffraction in single crystals lie outside the model treated here.

\section{Recommendation}

The identification $L=\lambda$ should be withdrawn, and any thickness derived from it recomputed with an $L$ obtained by transport calculation for the actual thickness range, emission angle and elastic cross section.

\section*{What the check program prints}
The Python program itself is not reproduced here. It printed:
\begin{verbatim}
inputs: Z=79, E=1400 eV, lambda=1.6 nm, lambda_tr=2.7 nm
inputs: rho=19300 kg/m^3, M=0.19697 kg/mol; n=5.9008e+28 m^-3
k=1.9169e+11 1/m, a_TF=1.0919e-11 m, A=0.05707, Z alpha c/v=7.79
1-f1=0.23804, f2=0.54678, lambda_el=0.6427 nm
sigma_el=2.637e-20 m^2, sigma_tr=6.277e-21 m^2
omega=0.37209, lambda_t=1.0047 nm
no elastic scattering, 60 deg, t=1.6 nm: L=1.5959+-0.0020 nm
TA thin limit sqrt(1-omega)=0.79241, L=1.2678 nm
nu0=1.009806; H(mu) at 0,45,60,80 deg: 1.16662 1.14697 1.12696 1.07228
MC: 1000000 trajectories per angle; columns t=1.6, 3.2, 4.8 nm; L/lambda
TA: L_inf=1.0145 nm, L_inf/lambda=0.6341
TA  0 deg MC: 0.7166+-0.0009 0.6968+-0.0010 0.6855+-0.0014
TA  0 deg SN: 0.7143 0.6956 0.6855; thin 0.7924; I0/(q lam) 0.9244
TA 45 deg MC: 0.7416+-0.0010 0.7422+-0.0014 0.7519+-0.0023
TA 45 deg SN: 0.7415 0.7413 0.7480; thin 0.7924; I0/(q lam) 0.9089
TA 60 deg MC: 0.7978+-0.0011 0.8607+-0.0020 0.9210+-0.0039
TA 60 deg SN: 0.7981 0.8586 0.9200; thin 0.7924; I0/(q lam) 0.8930
TA 80 deg MC: 1.6024+-0.0029 2.1214+-0.0064 2.4219+-0.0130
TA 80 deg SN: 1.5986 2.1257 2.4221; thin 0.7924; I0/(q lam) 0.8497
TA crossover L=lambda (deg): 72.0 66.4 63.2; t->inf 50.6
W: L_inf=0.8838 nm, L_inf/lambda=0.5524
W  0 deg MC: 0.6760+-0.0009 0.6239+-0.0010 0.5983+-0.0015
W  0 deg SN: 0.6746 0.6236 0.6007; thin 0.8715; I0/(q lam) 0.9568
W 45 deg MC: 0.7108+-0.0009 0.7299+-0.0013 0.7438+-0.0023
W 45 deg SN: 0.7103 0.7303 0.7444; thin 0.8160; I0/(q lam) 0.9258
W 60 deg MC: 0.8282+-0.0012 0.9286+-0.0020 0.9740+-0.0036
W 60 deg SN: 0.8277 0.9272 0.9772; thin 0.7607; I0/(q lam) 0.8870
W 80 deg MC: 1.8991+-0.0032 2.3445+-0.0064 2.5607+-0.0127
W 80 deg SN: 1.8989 2.3461 2.5662; thin 0.6399; I0/(q lam) 0.7552
W crossover L=lambda (deg): 68.0 63.0 60.9; t->inf 56.5
film 3.2 nm, 0 deg: n0=956914, nt=38793, ratio=0.04054, ln=3.2055
  cos=1.0000, naive ratio=1.353e-01, L=0.998 nm
  thickness using lambda=5.129 nm, error=+60.3 %
film 3.2 nm, 80 deg: n0=755823, nt=5558, ratio=0.00735, ln=4.9126
  cos=0.1736, naive ratio=9.954e-06, L=3.751 nm
  thickness using lambda=1.365 nm, error=-57.3 %
omega: TA thin, TA thick, TA t=3.2 nm, W t=3.2 nm (L/lambda), W (1-L/lambda)/omega
0.1: 0.9487 0.9000 0.9216 0.8992 1.008
0.2: 0.8944 0.8001 0.8408 0.7952 1.024
0.3: 0.8367 0.7018 0.7574 0.6933 1.022
0.4: 0.7746 0.6088 0.6713 0.5977 1.006
0.5: 0.7071 0.5222 0.5822 0.5104 0.979
ALL CHECKS PASSED
\end{verbatim}
